# Why thermal Bloch waves interfere without a laser-like phonon state: verification in Python

```python
"""
Result under test: heat transmission through a harmonic superlattice keeps
the interference between interfaces although thermal modes have zero mean.
A displaced (pumped) state has a nonzero mean but the same transmission.

Reduced units: hbar = spring = heavy plane mass = 1; lengths in plane spacings.
omega: angular frequency; theta: Bloch phase per period; n: thermal occupation.
'coherent' adds wave amplitudes; 'incoherent' adds intensities.
side: extra restoring spring caused by a wavevector parallel to the layers.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh

# ---------- wave transmission and its incoherent counterpart ----------
def wave_number(omega, mass, side=0.0):
    return np.arccos(np.clip(1 + (side - mass * omega**2) / 2, -1, 1))


def transmission(omega, masses, side=0.0, left=1.0, right=1.0):
    """Solve the lattice equation site by site from the outgoing wave."""
    k_left = wave_number(omega, left, side)
    k_right = wave_number(omega, right, side)
    here = np.exp(-1j * k_right)
    after = np.ones_like(here)
    log_scale = np.zeros(len(omega))
    for count, mass in enumerate(reversed(list(masses))):
        here, after = (2 + side - mass * omega**2) * here - after, here
        if count % 30 == 29:
            scale = np.abs(here) + np.abs(after)
            here, after = here / scale, after / scale
            log_scale += np.log(scale)
    incoming = (after - here * np.exp(-1j * k_left)) / (2j * np.sin(k_left))
    ratio = np.sin(k_right) / np.sin(k_left)
    return ratio * np.exp(-2 * log_scale) / np.abs(incoming)**2


def interface_transmission(omega, mass, side=0.0):
    k_a = wave_number(omega, 1.0, side)
    k_b = wave_number(omega, mass, side)
    cosine_b = 1 + (side - mass * omega**2) / 2
    value = np.sin(k_a) * np.sin(k_b) / np.sin((k_a + k_b) / 2)**2
    return np.where(np.abs(cosine_b) < 1, value, 0.0)


def incoherent(omega, mass, periods, side=0.0):
    single = interface_transmission(omega, mass, side)
    return single / (single + 2 * periods * (1 - single))


def half_trace(omega, cell):
    m11, m12 = np.ones_like(omega), np.zeros_like(omega)
    m21, m22 = np.zeros_like(omega), np.ones_like(omega)
    for mass in cell:
        d = 2 - mass * omega**2
        m11, m12, m21, m22 = d*m11 - m21, d*m12 - m22, m11, m12
    return (m11 + m22) / 2


def bloch_modes(cell, theta):
    size = len(cell)
    matrix = 2 * np.eye(size, dtype=complex)
    for i in range(size - 1):
        matrix[i, i + 1] = matrix[i + 1, i] = -1
    matrix[0, -1] -= np.exp(-1j * theta)
    matrix[-1, 0] -= np.exp(1j * theta)
    root = np.sqrt(np.array(cell))
    squares, vectors = eigh(matrix / np.outer(root, root))
    return np.sqrt(squares), vectors


def first_gap(cell):
    omega = (np.arange(20000) + 0.5) / 10000
    inside = half_trace(omega, cell) < -1
    start = np.argmax(inside)
    stop = start + np.argmax(~inside[start:])
    return omega[start], omega[stop]


# ---------- quantum state of one mode ----------
size, n_test, alpha_test = 100, 1.5, 0.8
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
number = lower.T @ lower
energies = np.arange(size)
boltzmann = np.exp(-energies * np.log(1 + 1 / n_test))
thermal = np.diag(boltzmann / boltzmann.sum())
shift = expm(alpha_test * (lower.T - lower))
displaced = shift @ thermal @ shift.T
position = lower + lower.T
mean_thermal = np.trace(thermal @ lower)
mean_displaced = np.trace(displaced @ lower)
n_displaced = np.trace(displaced @ number)
assert abs(mean_thermal) < 1e-12
assert abs(np.trace(thermal @ number) - n_test) < 1e-8
assert abs(mean_displaced - alpha_test) < 1e-7
assert abs(n_displaced - n_test - alpha_test**2) < 1e-7
for state in (thermal, displaced):
    variance = np.trace(state @ position @ position)
    variance -= np.trace(state @ position)**2
    assert abs(variance - 2 * n_test - 1) < 1e-6

# Random-phase coherent states with exponential intensities: populations.
nodes, weights = np.polynomial.laguerre.laggauss(40)
factorial = 1.0
for level in range(8):
    factorial *= max(level, 1)
    intensity = n_test * nodes
    poisson = np.exp(-intensity) * intensity**level / factorial
    assert abs(np.sum(weights * poisson) - thermal[level, level]) < 1e-6

# ---------- tests of the scattering formulas ----------
probe = np.linspace(0.05, 1.9, 150)
light = 100 / 140
direct = transmission(probe, [], right=light)
assert np.allclose(direct, interface_transmission(probe, light), atol=1e-10)

cell = [light] * 6 + [1.0] * 6
for theta in (0.4, 1.3, 2.5):
    frequencies, _ = bloch_modes(cell, theta)
    assert np.allclose(half_trace(frequencies, cell), np.cos(theta), atol=1e-7)

one = transmission(probe, cell)
angle = np.arccos(half_trace(probe, cell) + 0j)
growth = ((np.sin(8 * angle) / np.sin(angle))**2).real
eight_formula = 1 / (1 + (1 / one - 1) * growth)
assert np.allclose(transmission(probe, cell * 8), eight_formula, atol=1e-7)

# Explicit balance of forward and backward intensities at eight interfaces.
reflect, count = 0.2, 8
balance = np.eye(2 * count)
source = np.zeros(2 * count)
for j in range(count):
    # forward intensities after interface j: column j; backward before it: count+j
    if j == 0:
        source[j] += 1 - reflect
        source[count + j] += reflect
    else:
        balance[j, j - 1] -= 1 - reflect
        balance[count + j, j - 1] -= reflect
    if j < count - 1:
        balance[j, count + j + 1] -= reflect
        balance[count + j, count + j + 1] -= 1 - reflect
balanced = np.linalg.solve(balance, source)[count - 1]
assert abs(balanced - (1 - reflect) / (1 - reflect + count * reflect)) < 1e-12
phase = np.arange(2000) * 2 * np.pi / 2000
airy = np.abs((1 - reflect) / (1 - reflect * np.exp(1j * phase)))**2
assert abs(airy.mean() - (1 - reflect) / (1 + reflect)) < 1e-10

# ---------- parameters of the worked example ----------
temperature = 300.0
spacing_nm, heavy_u, light_u, speed = 0.28, 140.0, 100.0, 4800.0
rate = speed / (spacing_nm * 1e-9)
energy_unit = const.hbar * rate / const.e
beta = const.hbar * rate / (const.k * temperature)
period_nm = len(cell) * spacing_nm


def heat_weight(omega):
    x = beta * omega
    return (x / 2 / np.sinh(x / 2))**2


# ---------- time evolution of random thermal noise and of pumped packets ----------
lead, test_periods, test_light = 700, 6, 0.4
test_cell = [test_light] * 3 + [1.0] * 3
sample = test_cell * test_periods
mass = np.array([1.0] * lead + sample + [1.0] * lead)
total = len(mass)
springs = 2 * np.eye(total) - np.eye(total, k=1) - np.eye(total, k=-1)
squares, modes = eigh(springs / np.sqrt(np.outer(mass, mass)))
omega_all = np.sqrt(squares)
lead_springs = springs[:lead, :lead].copy()
lead_springs[-1, -1] = 1.0
lead_squares, lead_modes = eigh(lead_springs)
omega_lead = np.sqrt(lead_squares)
overlap = modes[:lead].T @ lead_modes
times = np.linspace(300, 1200, 181)
cosine = np.cos(np.outer(times, omega_all))
sine = np.sin(np.outer(times, omega_all))
exit_site = lead + len(sample) - 1
row_a = modes[exit_site] / np.sqrt(mass[exit_site])
row_b = modes[exit_site + 1] / np.sqrt(mass[exit_site + 1])
stretch_x = (cosine * (row_a - row_b)) @ overlap
stretch_p = (sine * (row_a - row_b) / omega_all) @ overlap
velocity_x = -(sine * row_b * omega_all) @ overlap
velocity_p = (cosine * row_b) @ overlap
power = (stretch_x * velocity_x / omega_lead
         + stretch_p * velocity_p * omega_lead).mean(axis=0)
occupation_lead = 1 / np.expm1(beta * omega_lead)
borders = np.concatenate(([0.0], (omega_lead[1:] + omega_lead[:-1]) / 2, [2.0]))


def noise_fractions(low, high):
    """Transmitted share of thermal noise: evolved, coherent, incoherent."""
    chosen = np.where((omega_lead > low) & (omega_lead < high))[0]
    low, high = borders[chosen[0]], borders[chosen[-1] + 1]
    omega = low + (high - low) * (np.arange(6000) + 0.5) / 6000
    flux = omega / np.expm1(beta * omega)
    arriving = flux.mean() * (high - low) / (2 * np.pi)
    evolved = np.sum(power[chosen] * occupation_lead[chosen]) / arriving
    wave = np.sum(flux * transmission(omega, sample)) / flux.sum()
    ray = np.sum(flux * incoherent(omega, test_light, test_periods)) / flux.sum()
    return evolved, wave, ray


gap_low, gap_high = first_gap(test_cell)
noise_gap = noise_fractions(gap_low, gap_high)
noise_pass = noise_fractions(0.35, 0.50)
noise_full = noise_fractions(0.0, 2.0)
for evolved, wave, ray in (noise_gap, noise_pass, noise_full):
    assert abs(evolved - wave) < 0.03   # finite leads and finite time window
assert noise_gap[2] - noise_gap[0] > 0.2
assert noise_pass[0] - noise_pass[2] > 0.1


def packet_fraction(center, start_phase):
    """Evolve a nonzero mean displacement; return transmitted energy shares."""
    width = 50.0
    k0 = 2 * np.arcsin(center / 2)
    k = k0 + np.linspace(-6, 6, 401) / width
    omega = 2 * np.sin(k / 2)
    amplitude = np.exp(-(width * (k - k0))**2 / 2)
    sites = np.arange(lead) - lead / 2
    waves = np.exp(1j * (np.outer(sites, k) + start_phase))
    x0, p0 = np.zeros(total), np.zeros(total)
    x0[:lead] = (waves @ amplitude).real
    p0[:lead] = (waves @ (-1j * omega * amplitude)).real
    cx, cp, t = modes.T @ x0, modes.T @ p0, 720.0
    c, s = np.cos(omega_all * t), np.sin(omega_all * t)
    u = modes @ (c * cx + s * cp / omega_all) / np.sqrt(mass)
    v = modes @ (c * cp - s * omega_all * cx) / np.sqrt(mass)
    local = mass * v**2 / 2
    local[:-1] += np.diff(u)**2 / 2
    weight = (omega * amplitude)**2
    expected = np.sum(weight * transmission(omega, sample)) / weight.sum()
    peak = np.abs(u[exit_site + 1:]).max() / np.abs(x0).max()
    return local[exit_site + 1:].sum() / local.sum(), expected, peak


packet_pass = packet_fraction(0.45, 0.0)
packet_turned = packet_fraction(0.45, np.pi / 2)
packet_gap = packet_fraction((gap_low + gap_high) / 2, 0.0)
for evolved, expected, _ in (packet_pass, packet_turned, packet_gap):
    assert abs(evolved - expected) < 0.02
assert abs(packet_pass[0] - packet_turned[0]) < 0.005
assert packet_pass[2] > 0.3

# ---------- broadband thermal correlation between neighbouring interfaces ----------
chain = np.array(cell * 40)
chain_springs = (2 * np.eye(len(chain)) - np.eye(len(chain), k=1)
                 - np.eye(len(chain), k=-1))
chain_squares, chain_modes = eigh(chain_springs / np.sqrt(np.outer(chain, chain)))
chain_omega = np.sqrt(chain_squares)
spectrum = chain_omega / 2 / np.tanh(beta * chain_omega / 2)
first, second = 240, 246
norm = np.sqrt(np.sum(chain_modes[first]**2 * spectrum)
               * np.sum(chain_modes[second]**2 * spectrum))
delays = np.linspace(0, 15, 601)
correlation = np.cos(np.outer(delays, chain_omega)) @ (
    chain_modes[first] * chain_modes[second] * spectrum) / norm
best = np.argmax(np.abs(correlation))
assert abs(correlation[0]) < 0.01 and abs(correlation[best]) > 0.1

# ---------- conductance of the example ----------
points = 20000
grid = (np.arange(points) + 0.5) * 2 / points
factor = const.k * rate / (2 * np.pi) * 1e12


def conductance(values, omega=grid):
    return factor * np.mean(values * heat_weight(omega)) * 2


period_counts = (1, 4, 16, 64, 256)
wave_g, ray_g = {}, {}
for periods in period_counts:
    curve = transmission(grid, cell * periods)
    wave_g[periods] = conductance(curve)
    ray_g[periods] = conductance(incoherent(grid, light, periods))
    if periods == 64:
        curve_64 = curve
bare_g = conductance(np.ones(points))
trace = half_trace(grid, cell)
sin_squared = np.maximum(1 - trace**2, 0)
back = 1 / transmission(grid, cell) - 1
plateau_g = conductance(np.sqrt(sin_squared / (sin_squared + back)))
assert abs(wave_g[1] / ray_g[1] - 1) < 0.03
assert wave_g[64] / ray_g[64] > 1.3
assert abs(wave_g[256] / plateau_g - 1) < 0.02
assert ray_g[256] < 0.6 * ray_g[64]

example_gap = first_gap(cell)
middle = np.array([sum(example_gap) / 2])
gap_wave = transmission(middle, cell * 16)[0]
gap_ray = incoherent(middle, light, 16)[0]
assert gap_wave < gap_ray

# One running Bloch mode on a ring of 64 periods, thermal or pumped.
frequencies, vectors = bloch_modes(cell, np.pi / 2)
mode_omega = frequencies[1]
mode_n = 1 / np.expm1(beta * mode_omega)
length_nm = np.sqrt(const.hbar / (heavy_u * const.atomic_mass * rate)) * 1e9
shape = np.max(np.abs(vectors[:, 1]) / np.sqrt(cell))
zero_point = length_nm * shape / np.sqrt(2 * mode_omega * 64)
thermal_rms = zero_point * np.sqrt(2 * mode_n + 1)
pumped_mean = 2 * zero_point * np.sqrt(mode_n)

# ---------- sizes of neglected effects at 64 periods ----------
rng = np.random.default_rng(4)
coarse = (np.arange(4000) + 0.5) / 2000
rough_values = []
for _ in range(12):
    layers = []
    for _ in range(64):
        for plane_mass in (light, 1.0):
            layers += [plane_mass] * int(rng.choice([5, 6, 6, 7]))
    rough_values.append(conductance(transmission(coarse, layers), coarse))
rough_g = np.mean(rough_values)
rough_error = np.std(rough_values, ddof=1) / np.sqrt(len(rough_values))
assert rough_g < wave_g[64]

oblique_wave = oblique_ray = 0.0
angles = (np.arange(6) + 0.5) * np.pi / 6
for i in range(6):
    for j in range(i, 6):
        side = 2 * (2 - np.cos(angles[i]) - np.cos(angles[j]))
        low, high = np.sqrt(side), np.sqrt(side + 4)
        omega = low + (high - low) * (np.arange(3000) + 0.5) / 3000
        weight = heat_weight(omega) * (high - low) * (1 if i == j else 2)
        oblique_wave += np.mean(weight * transmission(omega, cell * 64, side))
        oblique_ray += np.mean(weight * incoherent(omega, light, 64, side))
oblique_ratio = oblique_wave / oblique_ray
assert oblique_ratio > 1

path_reference_nm, path_energy = 500.0, 0.004
free_path = path_reference_nm * (path_energy / (grid * energy_unit))**2
carried = curve_64 * heat_weight(grid)
share_period = carried[free_path > period_nm].sum() / carried.sum()
share_sample = carried[free_path > 64 * period_nm].sum() / carried.sum()

# ---------- output ----------
print(f"Temperature: {temperature:.0f} K")
print(f"Plane spacing: {spacing_nm:.2f} nm; period: {period_nm:.2f} nm")
print(f"Plane masses: {heavy_u:.0f} and {light_u:.0f} u")
print(f"Sound speed, heavy material: {speed:.0f} m/s")
print(f"Thermal energy kT: {const.k*temperature/const.e:.5f} eV")
print(f"Top of lead band: {2*energy_unit:.5f} eV")
print(f"First gap: {example_gap[0]*energy_unit:.5f} to "
      f"{example_gap[1]*energy_unit:.5f} eV")
print(f"Mid-gap transmission, 16 periods, coherent: {gap_wave:.4f}")
print(f"Mid-gap transmission, 16 periods, incoherent: {gap_ray:.4f}")
print(f"Conductance without superlattice: {bare_g:.2f} pW/K")
for periods in period_counts:
    print(f"Conductance, {periods} periods, coherent / incoherent: "
          f"{wave_g[periods]:.2f} / {ray_g[periods]:.2f} pW/K")
print(f"Coherent plateau from Bloch formula: {plateau_g:.2f} pW/K")
print(f"Ratio coherent/incoherent, 64 periods: {wave_g[64]/ray_g[64]:.3f}")
print(f"Bloch mode energy (theta=pi/2, branch 2): {mode_omega*energy_unit:.5f} eV")
print(f"Bloch mode thermal occupation: {mode_n:.3f}")
print(f"Thermal rms displacement, 64-period ring: {thermal_rms:.6f} nm")
print(f"Pumped mean amplitude, |alpha|^2=n: {pumped_mean:.6f} nm")
print(f"Fock test, n and alpha: {n_test:.1f}, {alpha_test:.1f}")
print(f"Fock test, thermal mean a: {mean_thermal:.3f}")
print(f"Fock test, displaced mean a: {mean_displaced:.3f}")
print(f"Fock test, displaced mean number: {n_displaced:.3f}")
print(f"Equal-time velocity correlation, 6 planes: {correlation[0]:.1e}")
print(f"Largest delayed correlation, across a lighter layer: {correlation[best]:.3f}")
print(f"Delay of that correlation: {delays[best]/rate*1e12:.3f} ps")
print(f"Time test: mass ratio {test_light}, 3+3 planes, {test_periods} periods")
print("Noise shares below: evolved / coherent / incoherent")
for name, values in (("gap", noise_gap), ("pass band", noise_pass),
                     ("whole band", noise_full)):
    print(f"Noise share, {name}: " + " / ".join(f"{v:.3f}" for v in values))
print(f"Packet share, pass band, evolved / formula: "
      f"{packet_pass[0]:.4f} / {packet_pass[1]:.4f}")
print(f"Same packet, phase turned by 90 degrees: {packet_turned[0]:.4f}")
print(f"Packet share, gap, evolved / formula: "
      f"{packet_gap[0]:.4f} / {packet_gap[1]:.4f}")
print(f"Transmitted/initial peak mean displacement: {packet_pass[2]:.3f}")
print(f"Length of 64 periods: {64*period_nm:.1f} nm")
print(f"Thickness errors (+/-1 plane, 25% each): {rough_g:.2f} pW/K")
print(f"Standard error over 12 samples: {rough_error:.2f} pW/K")
print(f"Oblique waves included (coarse angle grid), coherent/incoherent: {oblique_ratio:.2f}")
print(f"Rough free path: {path_reference_nm:.0f} nm at {path_energy:.3f} eV")
print(f"Free path at top of lead band: {free_path[-1]:.1f} nm")
print(f"Heat share with free path above one period: {share_period:.3f}")
print(f"Heat share with free path above 64 periods: {share_sample:.3f}")
print("all assertions hold")
```

It prints:

```
Temperature: 300 K
Plane spacing: 0.28 nm; period: 3.36 nm
Plane masses: 140 and 100 u
Sound speed, heavy material: 4800 m/s
Thermal energy kT: 0.02585 eV
Top of lead band: 0.02257 eV
First gap: 0.00302 to 0.00336 eV
Mid-gap transmission, 16 periods, coherent: 0.0174
Mid-gap transmission, 16 periods, incoherent: 0.8098
Conductance without superlattice: 73.78 pW/K
Conductance, 1 periods, coherent / incoherent: 68.71 / 69.40 pW/K
Conductance, 4 periods, coherent / incoherent: 63.03 / 62.07 pW/K
Conductance, 16 periods, coherent / incoherent: 59.58 / 47.23 pW/K
Conductance, 64 periods, coherent / incoherent: 59.31 / 26.20 pW/K
Conductance, 256 periods, coherent / incoherent: 59.31 / 9.76 pW/K
Coherent plateau from Bloch formula: 59.30 pW/K
Ratio coherent/incoherent, 64 periods: 2.264
Bloch mode energy (theta=pi/2, branch 2): 0.00478 eV
Bloch mode thermal occupation: 4.926
Thermal rms displacement, 64-period ring: 0.000783 nm
Pumped mean amplitude, |alpha|^2=n: 0.001055 nm
Fock test, n and alpha: 1.5, 0.8
Fock test, thermal mean a: 0.000
Fock test, displaced mean a: 0.800
Fock test, displaced mean number: 2.140
Equal-time velocity correlation, 6 planes: -1.4e-13
Largest delayed correlation, across a lighter layer: 0.291
Delay of that correlation: 0.347 ps
Time test: mass ratio 0.4, 3+3 planes, 6 periods
Noise shares below: evolved / coherent / incoherent
Noise share, gap: 0.036 / 0.036 / 0.576
Noise share, pass band: 0.907 / 0.907 / 0.595
Noise share, whole band: 0.668 / 0.669 / 0.478
Packet share, pass band, evolved / formula: 0.8212 / 0.8212
Same packet, phase turned by 90 degrees: 0.8212
Packet share, gap, evolved / formula: 0.0166 / 0.0166
Transmitted/initial peak mean displacement: 0.915
Length of 64 periods: 215.0 nm
Thickness errors (+/-1 plane, 25% each): 29.44 pW/K
Standard error over 12 samples: 0.14 pW/K
Oblique waves included (coarse angle grid), coherent/incoherent: 8.04
Rough free path: 500 nm at 0.004 eV
Free path at top of lead band: 15.7 nm
Heat share with free path above one period: 1.000
Heat share with free path above 64 periods: 0.312
all assertions hold
```
